# Rotational Levels of Hydrogen Clamped in a Tetrahedral Silicon Cage: verification in Python

```python
"""
Rigid H2 rotor clamped at the tetrahedral interstitial site of silicon.
Result under test: in the undistorted cage the level born from J=1 is exactly
threefold; an axial distortion gives a singlet and a doublet, with
    E(singlet) - E(doublet) = (3/5) V2   to first order,
where V2 is the coefficient of P2(cos theta) about the distortion axis.
Symbols: B rotational constant, u(r) H-Si pair energy, v_l(R) Legendre parts of
the energy of one Si atom with both H atoms, e_par and e_perp the strains along
and across the axis. Internal units: eV and nm.
The pair energy is a model with round parameters.
"""
from math import factorial
import numpy as np
from scipy import constants as sc
from scipy.special import lpmv, eval_legendre

EV = sc.e
LATTICE = 0.543          # nm, rough silicon lattice constant
BOND = 0.074             # nm, rough H2 bond length
HALF = BOND / 2
PAIR_ENERGY = 0.2        # eV, pair energy at the nearest Si distance
DECAY = 0.04             # nm, decay length of the pair energy
STRESS, YOUNG, POISSON = 1.0, 130.0, 0.28   # GPa, GPa, dimensionless
R_NEAR = LATTICE * np.sqrt(3) / 4
R_NEXT = LATTICE / 2
B = sc.hbar**2 / (sc.m_p * (BOND * 1e-9)**2) / EV   # reduced mass is m_p/2


def pair(r, decay=DECAY):
    return PAIR_ENERGY * np.exp(-(r - R_NEAR) / decay)


XG, WG = np.polynomial.legendre.leggauss(40)


def legendre_part(l, R, decay=DECAY, half=HALF):
    """Projection of the Si-H2 energy on P_l, from its definition."""
    R = np.asarray(R, float)[..., None]
    minus = np.sqrt(R**2 + half**2 - 2 * R * half * XG)
    plus = np.sqrt(R**2 + half**2 + 2 * R * half * XG)
    both = pair(minus, decay) + pair(plus, decay)
    return (2 * l + 1) / 2 * np.sum(WG * eval_legendre(l, XG) * both, axis=-1)


# Silicon atoms around the tetrahedral site, generated from the crystal
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
sites = np.vstack([fcc, fcc + 0.25])
cells = np.array([[i, j, k] for i in range(-3, 4)
                  for j in range(-3, 4) for k in range(-3, 4)])
crystal = (cells[:, None, :] + sites[None, :, :]).reshape(-1, 3) - 0.5
crystal = crystal * LATTICE
distance = np.linalg.norm(crystal, axis=1)
crystal = crystal[distance < 1.0]
distance = np.linalg.norm(crystal, axis=1)
near = crystal[np.abs(distance - R_NEAR) < 1e-6]
next_shell = crystal[np.abs(distance - R_NEXT) < 1e-6]
assert len(near) == 4 and len(next_shell) == 6
assert np.sum(distance < 0.3) == 10
cage = np.vstack([near, next_shell])


# Real spherical harmonics and a quadrature grid on the sphere
def harmonic(l, m, points):
    k = abs(m)
    norm = np.sqrt((2 * l + 1) / (4 * np.pi)
                   * factorial(l - k) / factorial(l + k)) * (-1)**k
    value = norm * lpmv(k, l, points[:, 2])
    phi = np.arctan2(points[:, 1], points[:, 0])
    if m > 0:
        value = value * np.sqrt(2) * np.cos(k * phi)
    elif m < 0:
        value = value * np.sqrt(2) * np.sin(k * phi)
    return value


states = [(l, m) for l in (1, 3, 5, 7, 9) for m in range(-l, l + 1)]
ct, wt = np.polynomial.legendre.leggauss(28)
phis = 2 * np.pi * np.arange(56) / 56
C, P = np.meshgrid(ct, phis, indexing="ij")
S = np.sqrt(1 - C**2)
grid = np.column_stack([(S * np.cos(P)).ravel(), (S * np.sin(P)).ravel(),
                        C.ravel()])
weights = np.repeat(wt, 56) * 2 * np.pi / 56
Y = np.column_stack([harmonic(l, m, grid) for l, m in states])
kinetic = np.diag([B * l * (l + 1) for l, m in states])
assert np.allclose(Y.T @ (weights[:, None] * Y), np.eye(len(states)),
                   atol=1e-11)


def potential(atoms, directions):
    total = np.zeros(len(directions))
    for atom in atoms:
        for sign in (1, -1):
            total += pair(np.linalg.norm(atom - sign * HALF * directions,
                                         axis=1))
    return total


def matrix_of(values):
    M = Y.T @ ((weights * values)[:, None] * Y)
    return (M + M.T) / 2


def signed_splitting(levels):
    """Singlet minus doublet; the closer pair is the doublet."""
    a, b, c = np.sort(levels)[:3]
    if b - a < c - b:
        return c - (a + b) / 2, b - a
    return a - (b + c) / 2, c - b


def first_order(atoms, decay=DECAY):
    """Potential in the J=1 basis (x, y, z) from the Legendre parts."""
    R = np.linalg.norm(atoms, axis=1)
    unit = atoms / R[:, None]
    v0, v2 = legendre_part(0, R, decay), legendre_part(2, R, decay)
    return (np.eye(3) * np.sum(v0 - v2 / 5)
            + 0.6 * np.einsum("i,ia,ib->ab", v2, unit, unit))


def axis_splitting(M, axis):
    along = axis @ M @ axis
    return along - (np.trace(M) - along) / 2


def strained(atoms, e_par, e_perp, axis):
    F = np.eye(3) * (1 + e_perp) + (e_par - e_perp) * np.outer(axis, axis)
    return atoms @ F.T


z_axis = np.array([0., 0., 1.])
diag_axis = np.ones(3) / np.sqrt(3)
e_par = STRESS / YOUNG
e_perp = -POISSON * e_par
atoms001 = strained(cage, e_par, e_perp, z_axis)
atoms111 = strained(cage, e_par, e_perp, diag_axis)

# Undistorted cage: threefold level, for a weak and a very strong potential
V_cubic = matrix_of(potential(cage, grid))
E_cubic, U_cubic = np.linalg.eigh(kinetic + V_cubic)
spread = np.ptp(E_cubic[:3])
assert spread < 1e-10
E_strong, U_strong = np.linalg.eigh(kinetic + 20 * V_cubic)
assert np.ptp(E_strong[:3]) < 1e-9 and E_strong[3] - E_strong[2] > 1e-4
weight_weak = np.mean(np.sum(U_cubic[:3, :3]**2, axis=0))
weight_strong = np.mean(np.sum(U_strong[:3, :3]**2, axis=0))
assert weight_strong < weight_weak < 1
# The same potential does split J=3, into levels of size 1, 3 and 3
gaps = np.diff(E_cubic[3:10])
cuts = np.where(gaps > 1e-8)[0]
sizes = np.diff(np.concatenate([[0], cuts + 1, [7]]))
assert sorted(sizes.tolist()) == [1, 3, 3]

# Twofold-rotation sectors: no mixing, and equal spectra where claimed
probe = np.array([[0.3, 0.5, np.sqrt(1 - 0.34)]])
labels = []
for l, m in states:
    base = harmonic(l, m, probe)[0]
    labels.append(tuple(int(np.sign(harmonic(l, m, probe * flip)[0] / base))
                        for flip in (np.array([1, -1, -1]),
                                     np.array([-1, 1, -1]))))
H001 = kinetic + matrix_of(potential(atoms001, grid))
sector = {name: [i for i, s in enumerate(labels) if s == key]
          for name, key in (("x", (1, -1)), ("y", (-1, 1)),
                            ("z", (-1, -1)), ("inv", (1, 1)))}
for H in (kinetic + V_cubic, H001):
    for p in sector:
        for q in sector:
            if p != q:
                assert np.max(np.abs(H[np.ix_(sector[p], sector[q])])) < 1e-10


def sector_levels(H, name):
    return np.linalg.eigvalsh(H[np.ix_(sector[name], sector[name])])


Hc = kinetic + V_cubic
assert np.allclose(sector_levels(Hc, "x"), sector_levels(Hc, "y"), atol=1e-10)
assert np.allclose(sector_levels(Hc, "x"), sector_levels(Hc, "z"), atol=1e-10)
assert np.allclose(sector_levels(H001, "x"), sector_levels(H001, "y"),
                   atol=1e-10)
assert abs(sector_levels(H001, "x")[0] - sector_levels(H001, "z")[0]) > 1e-5

# First-order matrix against direct integration over the sphere
order = [2, 0, 1]        # J=1 harmonics are stored as y, z, x
for atoms in (cage, atoms001, atoms111):
    direct = matrix_of(potential(atoms, grid))[np.ix_(order, order)]
    assert np.allclose(direct, first_order(atoms), atol=1e-10)

# Axial distortions: full diagonalization against (3/5) V2
# The centre is clamped; a centre free to move reverses the sign for [111]
full, linear, V2 = {}, {}, {}
for name, atoms, axis in (("001", atoms001, z_axis),
                          ("111", atoms111, diag_axis)):
    VM = matrix_of(potential(atoms, grid))
    R = np.linalg.norm(atoms, axis=1)
    V2[name] = np.sum(legendre_part(2, R)
                      * eval_legendre(2, atoms @ axis / R))
    linear[name] = 0.6 * V2[name]
    errors = []
    for scale in (1.0, 0.1):
        delta, pair_gap = signed_splitting(
            np.linalg.eigvalsh(kinetic + scale * VM))
        assert pair_gap < 1e-10 and abs(delta) > 1e-5
        errors.append(abs(delta / (scale * linear[name]) - 1))
        if scale == 1.0:
            full[name] = delta
    assert errors[0] < 0.1
    assert errors[1] < 0.2 * errors[0] + 1e-6   # error is of second order

# Strain coefficients against finite differences of the direct integrals
h = 1e-5
slope = {R: (legendre_part(2, R + h) - legendre_part(2, R - h)) / (2 * h)
         for R in (R_NEAR, R_NEXT)}
v2_near, v2_next = legendre_part(2, R_NEAR), legendre_part(2, R_NEXT)
gamma_near = 8 / 3 * v2_near
gamma_next = 2 * R_NEXT * slope[R_NEXT]
gamma = {"001": gamma_near + gamma_next,
         "111": 8 / 9 * (v2_near + R_NEAR * slope[R_NEAR]) + 4 * v2_next}
for name, axis in (("001", z_axis), ("111", diag_axis)):
    step = 1e-4
    ends = []
    for sign in (1, -1):
        M = matrix_of(potential(strained(cage, sign * step, 0, axis), grid))
        ends.append(axis_splitting(M[np.ix_(order, order)], axis))
    measured = (ends[0] - ends[1]) / (2 * step)
    assert abs(measured / (0.6 * gamma[name]) - 1) < 1e-4

# Short-bond form of v2
curvature = pair(R_NEAR) / DECAY**2 + pair(R_NEAR) / (DECAY * R_NEAR)
v2_short = 2 / 3 * HALF**2 * curvature
small = HALF / 10
assert abs(legendre_part(2, R_NEAR, half=small)
           / (2 / 3 * small**2 * curvature) - 1) < 0.01

# Axial potential without P2: the splitting starts at second order
P4 = matrix_of(eval_legendre(4, grid[:, 2]))
assert np.max(np.abs(P4[:3, :3])) < 1e-12
w4 = 0.01
split_p4 = signed_splitting(np.linalg.eigvalsh(kinetic + w4 * P4))[0]
tiny = [signed_splitting(np.linalg.eigvalsh(kinetic + w * P4))[0]
        for w in (0.001, 0.0005)]
assert abs(tiny[0] / tiny[1] - 4) < 0.1

# Orthorhombic strain: three separate levels
ortho_strain = np.array([0.008, -0.001, -0.004])
ortho = np.linalg.eigvalsh(
    kinetic + matrix_of(potential(cage * (1 + ortho_strain), grid)))[:3]
assert np.min(np.diff(ortho)) > 1e-5

# Sizes of neglected effects
delta1 = linear["001"]
delta_far = axis_splitting(first_order(
    strained(crystal, e_par, e_perp, z_axis)), z_axis)
delta_range = [axis_splitting(first_order(atoms001, decay), z_axis)
               for decay in (0.03, 0.05)]
relaxed = np.vstack([near * 1.02, next_shell])
delta_relaxed = axis_splitting(first_order(
    strained(relaxed, e_par, e_perp, z_axis)), z_axis)


def centre_energy(atoms, shift):
    return np.sum(legendre_part(0, np.linalg.norm(atoms - shift, axis=1)))


hs = 1e-3
stiffness = (centre_energy(cage, hs * z_axis) + centre_energy(cage, -hs * z_axis)
             - 2 * centre_energy(cage, 0 * z_axis)) / hs**2
assert stiffness > 0
mass = 2 * sc.m_p
omega = np.sqrt(stiffness * EV * 1e18 / mass)
quantum = sc.hbar * omega / EV
zero_point = np.sqrt(sc.hbar / (2 * mass * omega)) * 1e9

th, wh = np.polynomial.hermite.hermgauss(7)
delta_average = 0.0
for i in range(7):
    for j in range(7):
        for k in range(7):
            shift = np.sqrt(2) * zero_point * np.array([th[i], th[j], th[k]])
            delta_average += (wh[i] * wh[j] * wh[k] / np.pi**1.5
                              * axis_splitting(first_order(atoms001 - shift),
                                               z_axis))

coupling = (first_order(cage - hs * z_axis)[0, 1]
            - first_order(cage + hs * z_axis)[0, 1]) / (2 * hs) * zero_point


def coupled_levels(splitting, top):
    """J=1 triplet coupled linearly to three centre-of-mass oscillators.

    Mixing with higher J and the strain dependence of the coupling and
    stiffness are left out, so the reduction of the splitting is understated.
    """
    n = top + 1
    lower = np.diag(np.sqrt(np.arange(1, n)), 1)
    q, number, one = lower + lower.T, np.diag(np.arange(n)), np.eye(n)

    def place(op, axis):
        parts = [one, one, one]
        parts[axis] = op
        return np.kron(np.kron(parts[0], parts[1]), parts[2])

    H = np.kron(np.diag([0, 0, splitting]), np.eye(n**3))
    H = H + np.kron(np.eye(3), quantum * sum(place(number, a)
                                             for a in range(3)))
    for a in range(3):
        b, c = (a + 1) % 3, (a + 2) % 3
        flip = np.zeros((3, 3))
        flip[b, c] = flip[c, b] = 1
        H = H + coupling * np.kron(flip, place(q, a))
    return np.linalg.eigvalsh(H)[:3]


assert np.ptp(coupled_levels(0.0, 5)) < 1e-9
delta_coupled, coupled_gap = signed_splitting(coupled_levels(delta1, 6))
assert coupled_gap < 1e-9
coarse = signed_splitting(coupled_levels(delta1, 5))[0]
assert abs(coarse / delta_coupled - 1) < 0.01

# Rotation-averaged path to the neighbouring tetrahedral site; a molecule that
# turns along the path meets a lower barrier and tunnels far more readily
path = np.linspace(0, R_NEAR, 401)
profile = np.array([centre_energy(crystal, t * diag_axis) for t in path])
profile -= profile[0]
barrier = profile.max()
excess = np.maximum(profile - quantum / 2, 0)
action = np.trapezoid(np.sqrt(2 * mass * excess * EV), path * 1e-9) / sc.hbar \
    if hasattr(np, "trapezoid") else \
    np.trapz(np.sqrt(2 * mass * excess * EV), path * 1e-9) / sc.hbar
tunnel = quantum / np.pi * np.exp(-action)
mu_p = sc.physical_constants["proton mag. mom."][0]
dipolar = sc.mu_0 / (4 * np.pi) * mu_p**2 / (BOND * 1e-9)**3 / EV


def singlet_fraction(delta, temperature):
    factor = np.exp(-delta * EV / (sc.k * temperature))
    return factor / (2 + factor)


d = full["001"]
directions = np.array([[1, 0, 0], np.array([1, 1, 0]) / np.sqrt(2), diag_axis])
v100, v110, v111 = potential(cage, directions)
meV = 1e3
print(f"Lattice constant, bond length: {LATTICE:.3f}, {BOND:.3f} nm")
print(f"Four Si at, six Si at: {R_NEAR:.4f}, {R_NEXT:.4f} nm")
print(f"Pair energy at nearest Si: {PAIR_ENERGY:.2f} eV")
print(f"Decay length of pair energy: {DECAY:.3f} nm")
print(f"Stress, Young modulus: {STRESS:.1f}, {YOUNG:.0f} GPa")
print(f"Poisson ratio: {POISSON:.2f}")
print(f"Strain along, across axis: {100*e_par:.4f}, {100*e_perp:.4f} %")
print(f"Rotational constant B: {B*meV:.3f} meV")
print(f"Free J=1 energy 2B: {2*B*meV:.3f} meV")
print(f"J=3 minus J=1, 10B: {10*B*meV:.2f} meV")
print(f"Cubic V(100)-V(111): {(v100-v111)*meV:.3f} meV")
print(f"Cubic V(110)-V(111): {(v110-v111)*meV:.3f} meV")
print(f"Cubic J=1 spread below 1e-7 meV: {spread*meV < 1e-7}")
print(f"J=3 level sizes, rising energy: {sizes.tolist()}")
print(f"J=3 total cubic spread: {np.ptp(E_cubic[3:10])*meV:.4f} meV")
print(f"J=1 weight, cubic cage: {weight_weak:.6f}")
print(f"J=1 weight, potential x20: {weight_strong:.4f}")
print(f"v2 at nearest, next Si: {v2_near*meV:.2f}, {v2_next*meV:.2f} meV")
print(f"Short-bond v2 at nearest Si: {v2_short*meV:.2f} meV")
print(f"Gamma001 from four nearest Si: {gamma_near:.4f} eV")
print(f"Gamma001 from six next Si: {gamma_next:.4f} eV")
print(f"Gamma001, Gamma111 total: {gamma['001']:.4f}, {gamma['111']:.4f} eV")
print(f"[001] V2 at finite strain: {V2['001']*meV:.4f} meV")
print(f"[001] linear-strain splitting: "
      f"{0.6*gamma['001']*(e_par-e_perp)*meV:.4f} meV")
print(f"[001] splitting (3/5)V2: {delta1*meV:.4f} meV")
print(f"[001] splitting, full rotor: {d*meV:.4f} meV")
print(f"[001] full splitting / hc: {d*EV/(sc.h*sc.c*100):.3f} cm^-1")
print(f"[001] singlet shift from mean: {2*d/3*meV:.4f} meV")
print(f"[001] doublet shift from mean: {-d/3*meV:.4f} meV")
print(f"[111] splitting (3/5)V2: {linear['111']*meV:.4f} meV")
print(f"[111] splitting, full rotor, clamped centre: {full['111']*meV:.4f} meV")
print(f"P4-only strength: {w4*meV:.1f} meV")
print(f"P4-only splitting: {split_p4*meV:.4f} meV")
print("Orthorhombic strains x,y,z: "
      + ", ".join(f"{100*e:.1f}" for e in ortho_strain) + " %")
print("Orthorhombic level gaps: "
      + ", ".join(f"{g*meV:.4f}" for g in np.diff(ortho)) + " meV")
for T in (10, 300):
    print(f"kT at {T} K: {sc.k*T/EV*meV:.3f} meV; "
          f"singlet share of J=1: {singlet_fraction(d, T):.4f}")
print("Neglected effects, first-order [001] splitting:")
print(f"  all Si within 1 nm: {delta_far*meV:.4f} meV")
print(f"  decay 0.03, 0.05 nm: {delta_range[0]*meV:.4f}, "
      f"{delta_range[1]*meV:.4f} meV")
print(f"  nearest Si 2 % outward: {delta_relaxed*meV:.4f} meV")
print(f"  averaged over zero-point motion: {delta_average*meV:.4f} meV")
print(f"  coupled to centre motion, linear model without J mixing: {delta_coupled*meV:.4f} meV")
print(f"Centre vibration quantum: {quantum*meV:.2f} meV")
print(f"Zero-point rms per axis: {zero_point:.5f} nm")
print(f"Rotation-translation coupling: {abs(coupling)*meV:.3f} meV")
print(f"Rotation-averaged barrier to next cage: {barrier:.3f} eV")
print(f"Tunnelling action / hbar: {action:.2f}")
print(f"Tunnelling energy scale, rotation-averaged barrier: {tunnel*meV:.1e} meV")
print(f"Proton dipole energy scale: {dipolar*meV:.1e} meV")
print("every check passed")
```

Printed output:

```
Lattice constant, bond length: 0.543, 0.074 nm
Four Si at, six Si at: 0.2351, 0.2715 nm
Pair energy at nearest Si: 0.20 eV
Decay length of pair energy: 0.040 nm
Stress, Young modulus: 1.0, 130 GPa
Poisson ratio: 0.28
Strain along, across axis: 0.7692, -0.2154 %
Rotational constant B: 7.578 meV
Free J=1 energy 2B: 15.157 meV
J=3 minus J=1, 10B: 75.78 meV
Cubic V(100)-V(111): -3.667 meV
Cubic V(110)-V(111): -1.752 meV
Cubic J=1 spread below 1e-7 meV: True
J=3 level sizes, rising energy: [3, 3, 1]
J=3 total cubic spread: 1.2185 meV
J=1 weight, cubic cage: 0.999925
J=1 weight, potential x20: 0.9683
v2 at nearest, next Si: 137.87, 54.71 meV
Short-bond v2 at nearest Si: 133.49 meV
Gamma001 from four nearest Si: 0.3677 eV
Gamma001 from six next Si: -0.7535 eV
Gamma001, Gamma111 total: -0.3858, -0.3923 eV
[001] V2 at finite strain: -3.6827 meV
[001] linear-strain splitting: -2.2795 meV
[001] splitting (3/5)V2: -2.2096 meV
[001] splitting, full rotor: -2.2595 meV
[001] full splitting / hc: -18.224 cm^-1
[001] singlet shift from mean: -1.5063 meV
[001] doublet shift from mean: 0.7532 meV
[111] splitting (3/5)V2: -2.2312 meV
[111] splitting, full rotor, clamped centre: -2.2226 meV
P4-only strength: 10.0 meV
P4-only splitting: -0.0806 meV
Orthorhombic strains x,y,z: 0.8, -0.1, -0.4 %
Orthorhombic level gaps: 2.0479, 0.7274 meV
kT at 10 K: 0.862 meV; singlet share of J=1: 0.8731
kT at 300 K: 25.852 meV; singlet share of J=1: 0.3530
Neglected effects, first-order [001] splitting:
  all Si within 1 nm: -2.2728 meV
  decay 0.03, 0.05 nm: -3.7676, -1.3448 meV
  nearest Si 2 % outward: -2.4534 meV
  averaged over zero-point motion: -2.2528 meV
  coupled to centre motion, linear model without J mixing: -1.8369 meV
Centre vibration quantum: 89.85 meV
Zero-point rms per axis: 0.01075 nm
Rotation-translation coupling: 23.244 meV
Rotation-averaged barrier to next cage: 0.725 eV
Tunnelling action / hbar: 37.26
Tunnelling energy scale, rotation-averaged barrier: 1.9e-15 meV
Proton dipole energy scale: 3.1e-07 meV
every check passed
```
